# How far can the full thermal conductivity lie from the single-mode result?

**Lecturer:** Let a crystal of volume $V$ have finitely many phonon modes $i$, with frequency $\omega_i>0$, quasimomentum $\mathbf q_i$ and velocity component $v_i$ along $x$. A weak gradient $dT/dx$ drives a steady state. Write the occupations as

$$n_i=N_i+m_i\psi_i,\qquad N_i=\frac{1}{e^{x_i}-1},\quad x_i=\frac{\hbar\omega_i}{k_BT},\quad m_i=N_i(N_i+1),$$

and keep first order in $\psi$. The inner product is $(f,g)=\sum_i f_ig_i$.

**Student:** What does a three-phonon collision look like in these variables?

**Lecturer:** For $a+b\leftrightarrow c$, the forward rate minus the backward rate is

$$C\left[n_an_b(n_c+1)-(n_a+1)(n_b+1)n_c\right]=C(n_a+1)(n_b+1)(n_c+1)\left[\rho_a\rho_b-\rho_c\right],$$

with $C\ge0$ and $\rho=n/(n+1)$. Energy conservation, $x_a+x_b=x_c$, makes the last bracket vanish in equilibrium. To first order $\delta\rho_i/\rho_i=\delta n_i/m_i=\psi_i$, so the net rate is

$$w(\psi_a+\psi_b-\psi_c),\qquad w=CN_aN_b(N_c+1)\ge0.$$

Give each process $p$ a vector $s_p$ with entries $+1,+1,-1$ on $a,b,c$. Each forward event changes $n_i$ by $-s_{pi}$, so

$$\left(\frac{dn_i}{dt}\right)_{\rm coll}=-(A\psi)_i,\qquad A=\sum_p w_p\,s_ps_p^{T},\qquad (g,Ag)=\sum_p w_p(s_p\cdot g)^2\ge0.$$

Thus $A$ is symmetric and positive semidefinite.

**Student:** And if $a$ and $b$ are the same mode?

**Lecturer:** Then two phonons leave that mode per event, and its entry in $s_p$ is 2. The form of $A$ is unchanged. A boundary that returns mode $i$ to $N_i$ at rate $\gamma_i$ also fits: its vector has the single entry 1, and its weight is $m_i\gamma_i$. What I use below is that each $s_p$ has at most three nonzero entries.

## From the equation to the conductivity

**Lecturer:** Since $\partial N_i/\partial T=m_i\hbar\omega_i/(k_BT^2)$, the steady Boltzmann equation reads

$$v_i\,m_i\frac{\hbar\omega_i}{k_BT^2}\frac{dT}{dx}=-(A\psi)_i .$$

Setting $\psi=-(dT/dx)f$ gives

$$Af=X,\qquad X_i=\frac{\hbar\omega_i v_i m_i}{k_BT^2}.$$

**Student:** You want to invert $A$, but three-phonon collisions conserve energy. Doesn't $g_i=\omega_i$ give $s_p\cdot g=0$ for each of them, so that $A$ is singular?

**Lecturer:** It does, so we need a symmetry. Assume that reversing $\mathbf q$ maps each mode to one with the same $\omega$ and opposite $v$, and each process to one with the same weight. Then $A$ maps odd functions to odd functions, and $X$ is odd. The vector $\omega$ is even, so it lies outside the odd space. My remaining premise is that $A$ is positive definite on the odd functions. There $f=A^{-1}X$ exists and is unique. An even addition to $f$ carries no heat current, because its product with $X$ vanishes.

The equilibrium part carries no current either, so the heat flux is

$$J=\frac1V\sum_i\hbar\omega_iv_im_i\psi_i=\frac{k_BT^2}{V}(X,\psi),$$

and $J=-\kappa\,dT/dx$ gives

$$\kappa=\frac{k_BT^2}{V}(X,A^{-1}X).$$

**Student:** Where is the single-mode result in this?

**Lecturer:** Displace one mode and leave all others in equilibrium. Its deviation decays at the rate $1/\tau_i=D_i/m_i$, where $D_i=\sum_pw_ps_{pi}^2$ is the diagonal element of $A$. Replacing $A$ by its diagonal part $D$ defines

$$\kappa_{\rm SMA}=\frac{k_BT^2}{V}(X,D^{-1}X)=\frac1V\sum_i k_Bx_i^2m_i\,v_i^2\tau_i .$$

We shall see shortly that $D_i>0$ wherever $X_i\ne0$.

## A lower bound from a trial function

**Lecturer:** Take any nonzero odd $g$ and any real $t$. Positivity and $Af=X$ give

$$0\le(f-tg,A(f-tg))=(X,f)-2t(g,X)+t^2(g,Ag).$$

The right side is smallest at $t=(g,X)/(g,Ag)$. Inserting this value yields

$$\kappa\ge\frac{k_BT^2}{V}\frac{(g,X)^2}{(g,Ag)}.$$

**Student:** So I could insert the single-mode solution itself?

**Lecturer:** Yes. $D$ is equal on reversed modes, so $g=D^{-1}X$ is odd. The numerator becomes $(X,D^{-1}X)^2$, and therefore

$$\boxed{\kappa\ge\frac{\kappa_{\rm SMA}^2}{K_1},\qquad K_1=\frac{k_BT^2}{V}(D^{-1}X,AD^{-1}X)}$$

This needs one application of $A$ and no inversion of it.

**Student:** But $K_1$ contains the off-diagonal elements. Can I say anything if I know $\kappa_{\rm SMA}$ alone?

**Lecturer:** Yes, because few modes meet in one collision. For real $y_1,y_2,y_3$,

$$3(y_1^2+y_2^2+y_3^2)-(y_1+y_2+y_3)^2=(y_1-y_2)^2+(y_2-y_3)^2+(y_3-y_1)^2\ge0 .$$

Let the $y$'s be the nonzero terms $s_{pi}g_i$ of one process, padded with zeros if there are fewer than three. Multiply by $w_p$ and sum:

$$(g,Ag)\le3\sum_pw_p\sum_is_{pi}^2g_i^2=3(g,Dg).$$

That is the operator inequality $A\le3D$. It also settles the sign of $D$. Take $g$ equal to $+1$ on a mode with $X_i\neq0$, $-1$ on its reversed partner and zero elsewhere. Then $0<(g,Ag)\le6D_i$.

With $g=D^{-1}X$ the inequality gives $K_1\le3\kappa_{\rm SMA}$, and hence

$$\boxed{\kappa\ge\frac{\kappa_{\rm SMA}^2}{K_1}\ge\frac{\kappa_{\rm SMA}}{3}}$$

## Can the constants be improved?

**Student:** A factor of three looks wasteful. Could a cleverer argument replace 1/3 by a larger number?

**Lecturer:** Not from the algebraic premises we used. Take three odd coordinates, one process with $s=(1,1,-1)$ and weight $w$, and an equal single-mode term $\eta>0$ on each coordinate:

$$A=w\,ss^T+\eta\,\mathbb 1,\qquad D=(w+\eta)\mathbb 1 .$$

If $X\propto(1,1,-1)$, then $AX=(3w+\eta)X$ and

$$\frac{\kappa}{\kappa_{\rm SMA}}=\frac{w+\eta}{3w+\eta}\to\frac13\qquad(\eta\to0).$$

**Student:** Then surely there is a matching ceiling, some constant $M$ with $\kappa\le M\kappa_{\rm SMA}$?

**Lecturer:** Change the drive in the same example to $X\propto(1,0,1)$. Now $s\cdot X=0$, so $AX=\eta X$ and

$$\frac{\kappa}{\kappa_{\rm SMA}}=\frac{w+\eta}{\eta},$$

which exceeds any given $M$ for small enough $\eta$.

**Student:** You used a single-mode term there. What if all the scattering is three-phonon scattering?

**Lecturer:** Split the processes into normal ones, which conserve $\mathbf q$, and umklapp ones, which change it by a reciprocal lattice vector $\mathbf G_p$. Multiply the umklapp weights by $\varepsilon>0$, so that $A=A_N+\varepsilon A_U$. Choose a mesh on which the label $q_x$ is odd, and use it as the trial function. Normal processes give $s_p\cdot q_x=0$, and umklapp processes give $s_p\cdot q_x=\pm G_{p,x}$. Hence

$$\kappa\ge\frac{k_BT^2}{V}\,\frac{(q_x,X)^2}{\varepsilon\sum_{p\in U}w_pG_{p,x}^2}.$$

Suppose that $(q_x,X)\ne0$ and that every mode with $X_i\ne0$ takes part in a normal process. Then $D\ge D_N$ keeps $\kappa_{\rm SMA}$ below a value independent of $\varepsilon$, while $\kappa$ grows at least as $1/\varepsilon$. No constant $M$ serves all such weights. The reason is that $D$ counts a normal collision as a loss, although the collision preserves the total quasimomentum.

## Graphite basal plane

**Student:** Let me see numbers, then, for graphite at 100 K with the gradient in the basal plane.

**Lecturer:** We take a small model with one type of normal process and a grain boundary term. The compiled values are $a=$ 2.461 Å (Wikipedia), $c=$ 6.7076 Å (Lebedeva 2016), $C_{11}=$ 1109 GPa and $C_{12}=$ 139 GPa (Savini 2010). We assume that they apply unchanged at this temperature and that the dispersion is linear. With four atoms of mass $m_C=$ 12.011 amu in the AB cell,

$$\rho=\frac{4m_C}{(\sqrt3/2)a^2c},\qquad v_L=\sqrt{\frac{C_{11}}{\rho}},\qquad v_T=\sqrt{\frac{C_{11}-C_{12}}{2\rho}} .$$

These are the speeds of longitudinal and transverse waves that travel and vibrate in the plane: 2.21 × 10⁴ m/s and 1.46 × 10⁴ m/s. Their ratio is $r=v_L/v_T=$ 1.51.

**Student:** Can such waves satisfy both conservation laws along one line?

**Lecturer:** Yes, if one transverse phonon runs backwards: $T(q+p)+T(-p)\leftrightarrow L(q)$. Quasimomentum is conserved as written. Energy requires $v_Lq=v_T(q+2p)$, so $p=q(r-1)/2$ and

$$x_1=\frac{r+1}{2r}x_L,\qquad x_2=\frac{r-1}{2r}x_L$$

for the transverse modes at $q+p$ and $p$. We keep these three modes and their reversed partners. For odd $f$ the process enters through $f_1-f_2-f_L$, so $s=(-1,1,-1)$ in the order $L,1,2$.

The assumed parameters are a longitudinal phonon energy of 15 meV, a three-phonon rate $\Gamma=w/m_L=$ 10¹⁰ $\mathrm{s^{-1}}$ for that phonon, and a grain length $\ell=$ 10 µm with boundary rate $|v_i|/\ell$.

Divide $A$ by $\Gamma$ and set $b_i=|v_i|/(\ell\Gamma)$. Up to a common factor that cancels in the ratios,

$$D_i=m_L+b_im_i,\qquad X_i=\frac{v_i}{v_T}m_ix_i .$$

| Mode | $x_i$ | $m_i$ | $D_i$ | $X_i$ |
|---|---|---|---|---|
| $L(q)$ | 1.74 | 0.258 | 0.315 | 0.679 |
| $T(q+p)$ | 1.45 | 0.403 | 0.317 | 0.583 |
| $T(p)$ | 0.295 | 11.4 | 1.93 | 3.37 |

**Student:** And the three conductivities?

**Lecturer:** With $g_i=X_i/D_i$, and in the same arbitrary unit,

$$\kappa_{\rm SMA}:\ \sum_i\frac{X_i^2}{D_i}=\text{ }$$ 8.42

$$K_1:\ \sum_ib_im_ig_i^2+m_L(g_1-g_2-g_L)^2=\text{ }$$ 6.66

For the full solution, set $\sigma=s\cdot f$. Each row of $Af=X$ reads $b_im_if_i+m_Ls_i\sigma=X_i$. Solve it for $f_i$, multiply by $s_i$ and sum to find $\sigma$. Substitution into $(X,f)$ then gives

$$\kappa:\ \sum_i\frac{X_i^2}{b_im_i}-\frac{m_L\left(\sum_i s_iX_i/(b_im_i)\right)^2}{1+m_L\sum_i1/(b_im_i)}=\text{ }$$ 20.2

The universal bound guarantees $\kappa/\kappa_{\rm SMA}\ge1/3$. The trial function raises the guarantee to $\kappa_{\rm SMA}/K_1=$ 1.26, and the full solution of the model gives $\kappa/\kappa_{\rm SMA}=$ 2.40. Here the trial bound by itself proves that the full conductivity of the model exceeds its single-mode value.